# The Debye-Waller term shifts electron levels; the Fan term gives the lifetime

A calculation of a phonon-limited linewidth must settle early whether to include the second derivatives of the crystal potential with respect to the ionic positions. They give the Debye-Waller (DW) term, proportional to the mean square displacement. For the lifetime at second order in displacement they can be left out. For the position of the level they cannot.

The tempting argument to the contrary is that a mean square displacement measures fluctuation, that a fluctuating potential blurs a level, and that the DW energy should therefore be added to the linewidth. A small model shows where this fails.

## A counter-example: quadratic coupling on a ring

Put one electron on a long ring of \(M\) sites. Energies are in units of the hopping and \(\hbar=1\) in this section. The band is \(\varepsilon_k=-2\cos k\). Each site \(j\) has an oscillator of energy \(\omega_0\), with dimensionless displacement \(x_j=b_j+b_j^\dagger\), and

\[
H_2=\frac G2\sum_j n_jx_j^2 ,
\]

where \(n_j\) is the electron number on site \(j\). There is no linear coupling yet, and the temperature is zero.

Since \(x_j^2|0\rangle=|0\rangle+\sqrt2\,|2_j\rangle\),

\[
H_2|k;0\rangle=\frac G2|k;0\rangle+\frac{G}{\sqrt2}\,\frac1{\sqrt M}\sum_j e^{ikj}|j;2_j\rangle .
\]

The first term is the DW term. It returns the same state times a real number, so the amplitude acquires the phase \(e^{-iGt/2}\) and the population is unchanged. Zero-point motion raises the potential equally on every site, and an equal potential everywhere scatters nothing.

The second term creates two phonons and can cause decay. To leave and return, the amplitude needs two factors \(G/\sqrt2\), so its self-energy starts at \(G^2\). As \(G\) multiplies two displacements, this is fourth order in displacement.

The size of the decay follows from the local resolvent of the electron,

\[
R_0(E)=\int_{-\pi}^{\pi}\frac{dk}{2\pi}\frac1{E+2\cos k+i0}.
\]

With \(z=e^{ik}\), \(dk=dz/(iz)\) and \(2\cos k=z+1/z\), this becomes

\[
R_0=\oint\frac{dz}{2\pi i}\,\frac1{z^2+Ez+1}.
\]

For \(|E|<2\) the roots are \(-E/2\pm i\sqrt{1-E^2/4}\). The term \(+i0\) moves one of them inside the unit circle, and the residue there is the inverse of the difference of the roots. The causal sign, \(\mathrm{Im}\,R_0<0\), gives

\[
R_0(E)=-\frac{i}{\sqrt{4-E^2}} .
\]

To lowest order the two-phonon self-energy is \((G^2/2)R_0(E-2\omega_0)\). The width is minus twice its imaginary part:

\[
\Gamma_2=\frac{G^2}{\sqrt{4-(E-2\omega_0)^2}} .
\]

Take \(E=1\), \(\omega_0=0.7\) and \(G=0.1\). Then \(\Gamma_2=0.01/\sqrt{4-0.16}=0.0051\), while the DW shift is \(0.05\). A quantum simulation on 120 sites, keeping up to two phonons, gives a width 0.00505 and a shift 0.0497. For \(G=0.2\) it gives 0.0196 and 0.0980. The shift doubles while the width grows by 3.88. A width caused by the DW shift itself would have doubled.

The departure from a factor of four in this two-phonon simulation can be derived. When two phonons sit on the electron's site, the diagonal part of \(x^2\), which is \(2n+1\) for \(n\) phonons, is 5 instead of 1. The electron then feels an extra local potential \(U=2G\). Repeated scattering from it sums to

\[
R_U=R_0+R_0UR_0+\dots=\frac{R_0}{1-UR_0}.
\]

With \(R_0=-ia\) and \(a=1/\sqrt{3.84}=0.510\),

\[
R_U=\frac{-ia-Ua^2}{1+U^2a^2}.
\]

The width is reduced by \(1+U^2a^2\), which is 1.010 for \(G=0.1\) and 1.042 for \(G=0.2\). The ratio becomes \(4\times1.010/1.042=3.88\). A second phonon pair, left out here, corrects the width at the same relative order \(G^2\); allowing up to four phonons lowers the ratio to about 3.8. The fitted value then depends on the time window: 3.83 for times 10 to 45 and 3.77 for times 20 to 110. The real part of \(R_U\) also accounts for the shifts lying slightly below \(G/2\).

Now use a linear coupling \(H_1=g\sum_jn_jx_j\) instead. It creates one phonon with amplitude \(g\), so its Fan self-energy is \(g^2R_0(E-\omega_0)\). For \(g=0.1\) the width is \(2g^2/\sqrt{4-0.3^2}=0.0101\), and the simulation gives 0.0101. The leading shift vanishes because \(R_0\) is imaginary inside this one-dimensional band; that is a property of this model.

With both couplings present, \(g=0.1\) and \(G=0.02\), the width is 0.0103 and the shift 0.0098. The DW energy \(G/2=0.0100\) is as large as the Fan width, yet it appears in the shift. The width rises by 0.0002, which is the size of \(\Gamma_2\) for this \(G\). Adding the DW energy to the width would have given about 0.020.

## General statement and proof

Expand the crystal Hamiltonian as \(H_0+H_1+H_2\), with \(H_1\) linear and \(H_2\) quadratic in the displacements \(u\). Assume harmonic phonons in thermal equilibrium and one electron in an otherwise nearly empty, nondegenerate band.

**To order \(u^2\), the DW self-energy is real and gives no width. The width is \(\Gamma=-2\,\mathrm{Im}\,\Sigma_F\), where \(\Sigma_F\) is the Fan self-energy.**

Here \(\Gamma\) is the full width in energy, and the population decays as \(e^{-\Gamma t/\hbar}\), so the lifetime is \(\tau=\hbar/\Gamma\).

Let \(A(t)\) be the thermally averaged amplitude for an electron that starts in \(|k\rangle\) to remain there, with the free phase \(e^{-i\varepsilon_kt/\hbar}\) removed. Expand the time evolution in \(H_1+H_2\):

- \(\langle H_1\rangle=0\), because the mean displacement vanishes.
- \(\langle H_2\rangle\) is of order \(u^2\).
- \(\langle H_1H_1\rangle\) is of order \(u^2\).
- \(\langle H_1H_2\rangle\) has three displacements and vanishes for harmonic phonons.
- \(\langle H_2H_2\rangle\) is of order \(u^4\).

Let \(D=\langle k|\langle H_2\rangle|k\rangle\) and \(C(s)=\langle k|\langle H_1(s)H_1(0)\rangle|k\rangle\). In equilibrium \(C\) depends on the time difference \(s\) alone, and a difference \(s\) occurs for a range \(t-s\) of starting times. Hence

\[
A(t)=1-\frac{iDt}{\hbar}-\frac1{\hbar^2}\int_0^t(t-s)\,C(s)\,ds+O(u^4).
\]

The operator \(H_2\) is Hermitian, so \(D\) is real. In \(|A|^2=AA^*\) the terms \(-iDt/\hbar\) and \(+iDt/\hbar\) cancel:

\[
|A(t)|^2=1-\frac2{\hbar^2}\int_0^t(t-s)\,\mathrm{Re}\,C(s)\,ds+O(u^4).
\]

In a large crystal, phonon processes that leave \(k\) unchanged have negligible weight, and \(|A|^2\) is the survival probability to this order. The DW term has dropped out of it at every time, not merely at long times.

To find the Fan width, let \(g_q\) be the matrix element of \(H_1\) from \(|k\rangle\) to a state of energy \(\varepsilon'\), with a phonon of energy \(\hbar\omega_q\) and occupation \(N_q\). Emission has weight \(N_q+1\) and absorption \(N_q\):

\[
C(s)=\sum_q|g_q|^2\left[(N_q+1)e^{i(\varepsilon_k-\varepsilon'-\hbar\omega_q)s/\hbar}+N_qe^{i(\varepsilon_k-\varepsilon'+\hbar\omega_q)s/\hbar}\right].
\]

For \(t\) long compared with the decay time of \(C\), the integral grows as \(t\int_0^\infty C\,ds\). Using \(\int_0^\infty e^{iXs/\hbar}ds=i\hbar/(X+i0)\), the linear growth of \(A\) is \(-i(D+\Sigma_F)t/\hbar\), with

\[
\Sigma_F=\sum_q|g_q|^2\left[\frac{N_q+1}{\varepsilon_k-\varepsilon'-\hbar\omega_q+i0}+\frac{N_q}{\varepsilon_k-\varepsilon'+\hbar\omega_q+i0}\right].
\]

Since \(\mathrm{Im}\,(X+i0)^{-1}=-\pi\delta(X)\), \(-2\,\mathrm{Im}\,\Sigma_F\) is the golden-rule width \(2\pi\sum|g|^2\delta\), summed over emission and absorption. Its real part is a further shift. This completes the proof.

The averaged \(H_2\) has the periodicity of the lattice and cannot change crystal momentum. It can mix bands at the same \(k\), but the mixing matrix is Hermitian and cancels from \(i(\Sigma-\Sigma^\dagger)\), the matrix that describes decay.

A limiting case makes the result plain. At zero temperature an electron at the band minimum has no lower state to enter, so its width is zero. Its DW shift remains finite because of zero-point motion. Counting that shift as a width would give the lowest state a finite lifetime.

## Why the DW term must stay in the energy

Displace a whole one-dimensional crystal by \(u\). The potential becomes \(V(x-u)=V-uV'+\tfrac12u^2V''+\dots\), but no energy level can change. Collecting the \(u^2\) terms of perturbation theory for band \(n\) at fixed \(k\),

\[
\frac12\langle n|V''|n\rangle+\sum_{m\ne n}\frac{|\langle m|V'|n\rangle|^2}{E_n-E_m}=0 .
\]

The first term is of DW type, the second is a static interband Fan term. For the lowest band of a cosine potential with amplitude 5 eV and period 0.5 nm, at \(k=0.3\,(2\pi/a)\), they are \(+243.3\) and \(-243.3\) eV/nm². Omitting DW would leave a false shift under a rigid translation. For phonons of finite wavelength the cancellation need not be complete.

## A polar semiconductor in numbers

Consider an electron \(E=0.20\) eV above the edge of a parabolic band, with rough GaN-like parameters: mass \(m=0.2\,m_e\), optical phonon energy \(\hbar\omega=0.09\) eV, and relative permittivities \(\epsilon_\infty=5.3\) and \(\epsilon_s=9.5\).

The coupling follows from static screening. A fixed charge density \(\rho_q\), in units of \(e\), lowers the energy of each lattice mode by \(|g_q|^2|\rho_q|^2/\hbar\omega\). This must equal the drop in Coulomb energy when \(\epsilon_\infty\) is replaced by \(\epsilon_s\). In volume \(\mathcal V\),

\[
|g_q|^2=\frac{e^2\hbar\omega}{2\epsilon_0\mathcal Vq^2}\left(\frac1{\epsilon_\infty}-\frac1{\epsilon_s}\right)=\frac{4\pi\alpha(\hbar\omega)^2\ell}{\mathcal Vq^2},\qquad \ell=\sqrt{\frac{\hbar}{2m\omega}} .
\]

The second form defines \(\alpha\), here 0.459. Measure wave vectors in \(1/\ell\) and energies in \(\hbar\omega\), so that \(k^2=y=E/\hbar\omega=2.22\). The final wave number \(p\) obeys \(p^2=y-1\) for emission and \(y+1\) for absorption. Each part of \(\Sigma_F\) is \(4\pi\alpha\hbar\omega\), times \(N+1\) or \(N\), times

\[
I=\int\frac{d^3q}{(2\pi)^3}\frac1{q^2}\,\frac1{p^2-|\mathbf k-\mathbf q|^2+i0}.
\]

The two factors are the Fourier transforms of \(1/(4\pi r)\) and \(-e^{ipr}/(4\pi r)\). Their convolution is the transform of the product, and the angular integral gives

\[
I=-\frac1{4\pi k}\int_0^\infty\frac{e^{ipr}\sin kr}{r}\,dr .
\]

The cosine part of \(e^{ipr}\) gives \(\pi/2\) if \(p<k\) and zero if \(p>k\). The sine part gives \(\tfrac12\ln[(k+p)/|k-p|]\). For emission \(k^2-p^2=1\), and this logarithm is \(\operatorname{asinh}p\). For absorption \(p^2-k^2=1\), and it is \(\operatorname{asinh}k\). Therefore, for \(y>1\),

\[
\Gamma=\frac{2\alpha\hbar\omega}{\sqrt y}\left[(N+1)\operatorname{asinh}\sqrt{y-1}+N\operatorname{asinh}\sqrt y\right],
\]
\[
\mathrm{Re}\,\Sigma_F=-\frac{\pi\alpha\hbar\omega}{2\sqrt y}(N+1).
\]

At 300 K, \(N=0.0317\) and the prefactor of \(\Gamma\) is 55.4 meV. Emission contributes \(55.4\times1.032\times0.954=54.5\) meV and absorption \(55.4\times0.0317\times1.190=2.1\) meV. The total is 56.6 meV, so \(\tau=658\ \mathrm{meV\,fs}/56.6\ \mathrm{meV}=11.6\) fs. The Fan shift is \(-44.9\) meV.

For an illustrative DW term, let the relative displacement of each Ga-N pair, with reduced mass \(\mu=11.7\) atomic mass units, enter the electron energy as \(\tfrac12K\mathbf u^2\), with a chosen curvature \(K=1000\) eV/nm². Thermal averaging gives \(\langle x^2\rangle=2N+1\), so

\[
\langle u_x^2\rangle=\frac{\hbar}{2\mu\omega}(2N+1)=2.12\times10^{-5}\ \mathrm{nm^2}.
\]

The shift is \(\tfrac12K\cdot3\langle u_x^2\rangle=31.8\) meV. Added wrongly to the width, it would reduce the lifetime from 11.6 to 7.4 fs.

At 600 K the width is 78.1 meV and the DW shift 42.6 meV. They grow by factors of 1.38 and 1.34, so similar growth with temperature does not show that DW causes the width.

## Where the statement stops

At order \(u^4\), \(H_2\) does scatter. For a thermal oscillator \(\langle n^2\rangle=2N^2+N\). The mean squared matrix elements of \(x^2\) are then \(\langle(n+1)(n+2)\rangle=2(N+1)^2\) for two-phonon emission and \(\langle n(n-1)\rangle=2N^2\) for absorption. The elastic fluctuation of \(2n+1\) has variance \(4N(N+1)\). Inserted in the golden rule with the numbers above and a volume of 0.023 nm³ per Ga-N pair, they give a width of 0.005 meV. Repeated action of \(H_1\) also enters at this order and can interfere with \(H_2\). So do the third derivatives of the potential, combined with \(H_1\). These contributions are not in this figure.

The larger uncertainty lies in the Fan term itself. The magnitude of its energy derivative is 0.21, which should be small compared with one. The derivative is imaginary, \(-0.21i\). Taken alone, through \(\Sigma_F/(1-\Sigma_F')\), it would lengthen the lifetime to 18 fs, but other terms of the same order in \(\alpha\), such as the shift of the final states, are not computed here. Corrections of some tens of per cent are plausible, their sign is not fixed by this calculation, and the lifetime is best read as of order 10 fs. The decay is also not yet purely exponential at times near \(1/\omega=7.3\) fs, so 11.6 fs means \(\hbar/\Gamma\) and not an exact 1/e time.

The mass, phonon energy and permittivities are roughly typical of GaN, in which polar optical scattering is strong. The DW number is not a GaN prediction: it omits acoustic and interband contributions, and lowering two of the three mode energies to 0.07 eV raises it to 39.9 meV. With rough acoustic parameters, deformation-potential scattering adds 0.6 meV to the width. Piezoelectric acoustic scattering, present in wurtzite GaN and not included in that figure, adds roughly another 1 meV. For charged impurities at \(10^{16}\) cm⁻³, the Born approximation gives a width of 10 meV, but just 0.03 meV when weighted by momentum loss. The 10 meV should not simply be added to the phonon width: the screening length is 37 nm, while the electron travels only about 7 nm in one lifetime, so these are not separate collisions. A level lifetime is therefore not a mobility relaxation time. Devices driven hard can also break the assumption of equilibrium phonons. If every optical mode had its 600 K occupation, the model lifetime would fall from 11.6 to 8.4 fs, and the DW term would still contribute no width at order \(u^2\). The program lists the parameters used for the acoustic and impurity estimates.

## Numbers as computed

```
RING, energies in units of hopping
sites 120; phonon energy 0.70; electron energy 1.00
linear g=0.10: width 0.01012, golden rule 0.01011
linear shift -0.000020
g=0.10, G=0.02: width 0.01032, shift 0.00983
quadratic G=0.10: width 0.00505, shift 0.04974
quadratic golden-rule width 0.00510
quadratic G=0.20: width 0.01961, shift 0.09801
width ratio on doubling G: 3.883
RIGID TRANSLATION
period 0.50 nm; cosine amplitude 5.0 eV; k/(2pi/a) 0.30
DW coefficient 243.324 eV/nm^2
Fan coefficient -243.324 eV/nm^2
ROUGH GaN-LIKE MODEL
electron energy 0.200 eV; phonon 0.090 eV
mass 0.20 m_e; permittivities 5.3, 9.5
ion masses 69.7, 14.0 u; reduced mass 11.658 u
DW curvature 1000 eV/nm^2; pair volume 0.023 nm^3
polar coupling alpha 0.4587; E/phonon 2.2222
T=300 K: N 0.03174; mean u_x^2 2.1184e-05 nm^2
  emission width 54.517 meV; absorption width 2.091 meV
  Fan width 56.609 meV; lifetime 11.627 fs
  Fan shift -44.879 meV; DW shift 31.777 meV
T=600 K: N 0.21271; mean u_x^2 2.8394e-05 nm^2
  emission width 64.080 meV; absorption width 14.014 meV
  Fan width 78.094 meV; lifetime 8.428 fs
  Fan shift -52.751 meV; DW shift 42.591 meV
300 K rate 8.6004e+13 1/s
false lifetime, DW added to width: 7.447 fs
NEGLECTED EFFECTS AT 300 K
two-phonon width from quadratic coupling 0.00473 meV
acoustic inputs: 8.0 eV, 400 GPa, 8000 m/s
acoustic width 0.571 meV
carrier and impurity density 1.0e+16 cm^-3
impurity total width 10.036 meV
impurity momentum width 0.02694 meV
band gap input 3.4 eV; nonparabolicity 0.0376
final-state occupation 6.324e-05
plasmon energy 3.607 meV
DW shift with two modes at 0.070 eV: 39.863 meV
magnitude of Fan energy derivative 0.2100
```
